**Neighbour shells of ideal 3C and 2H SiC**

The program shows that the first difference between the shells of ideal 3C and 2H SiC is one unlike neighbour in 2H at \(5d/3\), where \(d\) is the bond length and "unlike" means the other element. It enumerates the neighbours of every atom in the conventional cubic and hexagonal cells and asserts that the counts agree with those derived from the layer stacking. It also asserts that the difference comes from the unlike layer at height \(-5d/3\) seen from a Si atom, and that the end-to-end distance of three-bond chains follows the torsion formula. For 3C, 6H, 4H and 2H it asserts that the mean number of these neighbours per atom equals the fraction of double layers whose two adjacent double layers have the same lateral position; the output gives 0, 1/3, 1/2 and 1. For an assumed cubic lattice constant of 0.436 nm, the second shell lies at 0.3083 nm and the extra neighbour at 0.3147 nm. A small static distortion of the 2H cell keeps this order. A Debye estimate with independently moving atoms gives a pair spread at 450 K about as large as the gap between the two distances.

## Program and output

```python
# Result under test: around every atom of ideal 3C and 2H SiC the neighbour
# shells agree (4 unlike at d, 12 like at sqrt(8/3) d) until 2H shows one
# unlike neighbour at 5d/3, which 3C lacks.
# d = bond length (set to 1 for the ideal crystals); r = distance;
# like/unlike = same/other element as the central atom; shells are labelled
# by the integer 9 r^2/d^2. Stacking letters A, B, C give bilayer positions.
from collections import Counter
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

SHIFTS = np.array(list(product(range(-4, 5), repeat=3)), float)


def cluster(crystal, centre, rmax=3.05):
    """Vectors from one atom to all sites within rmax, and unlike flags."""
    cell, basis = crystal
    element0, frac0 = basis[centre]
    vectors, unlike = [], []
    for element, frac in basis:
        v = (SHIFTS + np.array(frac) - np.array(frac0)) @ cell
        v = v[np.linalg.norm(v, axis=1) < rmax]
        vectors.append(v)
        unlike += [element != element0] * len(v)
    return np.vstack(vectors), np.array(unlike)


def shell_table(crystal, centre, limit=72):
    vectors, unlike = cluster(crystal, centre)
    nine_r2 = 9 * np.sum(vectors**2, axis=1)
    keys = np.rint(nine_r2).astype(int)
    assert np.allclose(nine_r2, keys, atol=1e-8)
    return Counter((int(k), bool(f)) for k, f in zip(keys, unlike)
                   if 0 < k <= limit)


def hexagonal_cell(a, c):
    return np.array([[a, 0, 0], [-a/2, a*np.sqrt(3)/2, 0], [0, 0, c]])


def zincblende():
    fcc = [(0, 0, 0), (0, .5, .5), (.5, 0, .5), (.5, .5, 0)]
    basis = [("Si", f) for f in fcc]
    basis += [("C", tuple(x + .25 for x in f)) for f in fcc]
    return np.eye(3) * 4/np.sqrt(3), basis


def wurtzite(a, c, u):
    basis = [("Si", (1/3, 2/3, 0)), ("Si", (2/3, 1/3, .5)),
             ("C", (1/3, 2/3, u)), ("C", (2/3, 1/3, .5 + u))]
    return hexagonal_cell(a, c), basis


def stacked(letters):
    lateral = {"A": (0, 0), "B": (1/3, 2/3), "C": (2/3, 1/3)}
    n = len(letters)
    basis = []
    for m, letter in enumerate(letters):
        basis.append(("Si", (*lateral[letter], m/n)))
        basis.append(("C", (*lateral[letter], (m + .75)/n)))
    return hexagonal_cell(np.sqrt(8/3), 4*n/3), basis


# Shell lists: derived counts against enumeration of conventional cells
ideal_a, ideal_c = np.sqrt(8/3), 8/3
cubic, hexagonal = zincblende(), wurtzite(ideal_a, ideal_c, 3/8)
derived = {
    "3C": {(9, True): 4, (24, False): 12, (33, True): 12, (48, False): 6},
    "2H": {(9, True): 4, (24, False): 12, (25, True): 1, (33, True): 9,
           (48, False): 6}}
tables = {}
for name, crystal, letters in (("3C", cubic, "ABC"), ("2H", hexagonal, "AB")):
    tables[name] = shell_table(crystal, 0)
    for atom in range(len(crystal[1])):
        assert dict(shell_table(crystal, atom, 48)) == derived[name]
        assert shell_table(crystal, atom) == tables[name]
    layered = stacked(letters)
    for atom in range(len(layered[1])):
        assert shell_table(layered, atom) == tables[name]
all_shells = sorted(set(tables["3C"]) | set(tables["2H"]))
first_difference = next(s for s in all_shells
                        if tables["3C"][s] != tables["2H"][s])
assert first_difference == (25, True)
assert tables["3C"][first_difference] == 0
assert tables["2H"][first_difference] == 1


# Contributions of separate atomic layers, seen from a Si atom
def layer_counts(letters):
    vectors, unlike = cluster(stacked(letters), 0)
    counts = Counter()
    for v, flag in zip(vectors, unlike):
        key = int(np.rint(9 * v @ v))
        if 0 < key <= 48:
            counts[(int(np.rint(3*v[2])), key, bool(flag))] += 1
    return counts


layers_3c, layers_2h = layer_counts("ABC"), layer_counts("AB")
common_3c = {k: n for k, n in layers_3c.items() if k[0] != -5}
common_2h = {k: n for k, n in layers_2h.items() if k[0] != -5}
special_3c = {k: n for k, n in layers_3c.items() if k[0] == -5}
special_2h = {k: n for k, n in layers_2h.items() if k[0] == -5}
assert common_3c == common_2h
assert special_3c == {(-5, 33, True): 3}
assert special_2h == {(-5, 25, True): 1}


# Three-bond chains and their torsion angles
def chains(crystal):
    points, _ = cluster(crystal, 0)
    separation = np.linalg.norm(points[:, None] - points[None], axis=2)
    bonded = [np.flatnonzero(abs(row - 1) < 1e-6) for row in separation]
    start = int(np.argmin(np.linalg.norm(points, axis=1)))
    result = []
    for i in bonded[start]:
        for j in bonded[i]:
            if j == start:
                continue
            for k in bonded[j]:
                if k == i:
                    continue
                b1 = points[i] - points[start]
                b2, b3 = points[j] - points[i], points[k] - points[j]
                n1, n2 = np.cross(b1, b2), np.cross(b2, b3)
                cosine = n1 @ n2/np.linalg.norm(n1)/np.linalg.norm(n2)
                r2 = separation[start, k]**2
                assert abs(r2 - 25/9 - 16/9*(1 - cosine)) < 1e-8
                result.append((cosine, int(k), abs(b2[2])))
    return result


chains_3c, chains_2h = chains(cubic), chains(hexagonal)
eclipsed_3c = [x for x in chains_3c if x[0] > 1 - 1e-6]
eclipsed_2h = [x for x in chains_2h if x[0] > 1 - 1e-6]
assert len(chains_3c) == len(chains_2h) == 36
assert len(eclipsed_3c) == 0 and len(eclipsed_2h) == 3
assert len({x[1] for x in eclipsed_2h}) == 1
assert all(abs(x[2] - 1) < 1e-8 for x in eclipsed_2h)

# Mean number of extra neighbours in several polytypes
polytype_mean = {}
for name, letters in (("3C", "ABC"), ("6H", "ABCACB"),
                      ("4H", "ABCB"), ("2H", "AB")):
    crystal = stacked(letters)
    mean = np.mean([shell_table(crystal, i)[(25, True)]
                    for i in range(len(crystal[1]))])
    n = len(letters)
    fraction = sum(letters[i-1] == letters[(i+1) % n] for i in range(n))/n
    assert abs(mean - fraction) < 1e-12
    polytype_mean[name] = mean

# Worked example with rough SiC parameters, lengths in nm
a_cubic = 0.436
bond = a_cubic*np.sqrt(3)/4
second, extra = bond*np.sqrt(8/3), bond*5/3
gap = extra - second

# Static distortion at fixed cell volume
ratio_change, u_real = 0.005, 0.376
a_real = bond*ideal_a*(1 + ratio_change)**(-1/3)
c_real = bond*ideal_c*(1 + ratio_change)**(2/3)
vectors, unlike = cluster(wurtzite(a_real, c_real, u_real), 0, 3*bond)
lengths = np.linalg.norm(vectors, axis=1)
unlike_lengths = np.sort(lengths[unlike])
like_lengths = np.sort(lengths[~unlike])[1:13]
extra_real = unlike_lengths[4]
assert abs(extra_real - c_real*(1 - u_real)) < 1e-10
assert unlike_lengths[3] < like_lengths[0]
assert like_lengths[-1] < extra_real < unlike_lengths[5]

# Uniform expansion and Debye-model vibration
expansion, t_room, t_device = 4e-6, 300.0, 450.0
growth = extra*expansion*(t_device - t_room)
debye_t, mass_u = 1200.0, 20.0
mass = mass_u*const.atomic_mass
omega_d = const.k*debye_t/const.hbar


def mean_square(temperature):
    """Mean square displacement along one direction, in m^2."""
    half = debye_t/(2*temperature)
    integral = quad(lambda x: x/np.tanh(half*x), 1e-10, 1)[0]
    return 3*const.hbar/(2*mass*omega_d)*integral


hot = 20*debye_t
classical = 3*const.k*hot/(mass*omega_d**2)
assert abs(mean_square(hot)/classical - 1) < 1e-3
single_rms = np.sqrt(mean_square(t_device))*1e9
pair_rms = np.sqrt(2)*single_rms

for name in ("3C", "2H"):
    print(f"{name} shells: kind, count, r^2/d^2, r/d, r (nm)")
    for (key, flag), count in sorted(tables[name].items()):
        if key <= 57:
            kind = "unlike" if flag else "like"
            r = np.sqrt(key)/3
            print(f"  {kind:6s} {count:2d}  {key}/9  {r:.4f}  {r*bond:.4f}")
print("Unlike layer at height -5d/3, within r^2 = 16 d^2/3:")
for name, special in (("3C", special_3c), ("2H", special_2h)):
    for (_, key, _), count in special.items():
        print(f"  {name}: {count} atom(s) at r^2/d^2 = {key}/9")
print(f"Three-bond chains per atom: {len(chains_2h)}")
print(f"Eclipsed chains: 3C {len(eclipsed_3c)}, 2H {len(eclipsed_2h)}")
print("Mean number of unlike neighbours at 5d/3 per atom:")
for name, mean in polytype_mean.items():
    print(f"  {name}: {mean:.4f}")
print(f"Input cubic lattice constant (rough): {a_cubic:.3f} nm")
print(f"Bond length d: {bond:.4f} nm")
print(f"Ideal 2H a and c: {bond*ideal_a:.4f}, {bond*ideal_c:.4f} nm")
print(f"Second shell: {second:.4f} nm")
print(f"Extra 2H neighbour: {extra:.4f} nm")
print(f"Gap between them: {gap:.4f} nm")
print(f"Distortion inputs: c/a +{100*ratio_change:.1f} %, u = {u_real:.3f}")
print(f"Distorted a and c: {a_real:.4f}, {c_real:.4f} nm")
print(f"Distorted bonds: {unlike_lengths[0]:.4f} to "
      f"{unlike_lengths[3]:.4f} nm")
print(f"Distorted second shell: {like_lengths[0]:.4f} to "
      f"{like_lengths[-1]:.4f} nm")
print(f"Distorted extra neighbour: {extra_real:.4f} nm")
print(f"Distorted gap: {extra_real - like_lengths[-1]:.4f} nm")
print(f"Expansion coefficient (rough): {expansion:.1e} 1/K")
print(f"Temperatures: {t_room:.0f} K and {t_device:.0f} K")
print(f"Thermal growth of 5d/3: {growth:.5f} nm")
print(f"Debye temperature (rough): {debye_t:.0f} K")
print(f"Mean atomic mass (rough): {mass_u:.0f} u")
print(f"One-atom rms displacement, one direction: {single_rms:.4f} nm")
print(f"Uncorrelated pair rms spread: {pair_rms:.4f} nm")
print(f"Pair spread divided by ideal gap: {pair_rms/gap:.2f}")
print("all assertions hold")
```

Output:

```
3C shells: kind, count, r^2/d^2, r/d, r (nm)
  unlike  4  9/9  1.0000  0.1888
  like   12  24/9  1.6330  0.3083
  unlike 12  33/9  1.9149  0.3615
  like    6  48/9  2.3094  0.4360
  unlike 12  57/9  2.5166  0.4751
2H shells: kind, count, r^2/d^2, r/d, r (nm)
  unlike  4  9/9  1.0000  0.1888
  like   12  24/9  1.6330  0.3083
  unlike  1  25/9  1.6667  0.3147
  unlike  9  33/9  1.9149  0.3615
  like    6  48/9  2.3094  0.4360
  unlike  6  49/9  2.3333  0.4405
  unlike  9  57/9  2.5166  0.4751
Unlike layer at height -5d/3, within r^2 = 16 d^2/3:
  3C: 3 atom(s) at r^2/d^2 = 33/9
  2H: 1 atom(s) at r^2/d^2 = 25/9
Three-bond chains per atom: 36
Eclipsed chains: 3C 0, 2H 3
Mean number of unlike neighbours at 5d/3 per atom:
  3C: 0.0000
  6H: 0.3333
  4H: 0.5000
  2H: 1.0000
Input cubic lattice constant (rough): 0.436 nm
Bond length d: 0.1888 nm
Ideal 2H a and c: 0.3083, 0.5034 nm
Second shell: 0.3083 nm
Extra 2H neighbour: 0.3147 nm
Gap between them: 0.0064 nm
Distortion inputs: c/a +0.5 %, u = 0.376
Distorted a and c: 0.3078, 0.5051 nm
Distorted bonds: 0.1884 to 0.1899 nm
Distorted second shell: 0.3078 to 0.3088 nm
Distorted extra neighbour: 0.3152 nm
Distorted gap: 0.0064 nm
Expansion coefficient (rough): 4.0e-06 1/K
Temperatures: 300 K and 450 K
Thermal growth of 5d/3: 0.00019 nm
Debye temperature (rough): 1200 K
Mean atomic mass (rough): 20 u
One-atom rms displacement, one direction: 0.0052 nm
Uncorrelated pair rms spread: 0.0073 nm
Pair spread divided by ideal gap: 1.15
all assertions hold
```
